**Image-force lowering for an ion of charge Z**

In Hartree atomic units, an ion of fixed charge \(Z\) at distance \(x\) from an ideal flat metal in an outward field \(F\) has energy \(-Z^2/(4x)-ZFx\), and its barrier top is lowered by \(Z^{3/2}F^{1/2}\). The program asserts that the induced surface charge cancels the ion's potential at sample points inside the metal, and that the stress on the total surface charge gives the stated force. It then finds the barrier top from the numerically integrated force and asserts its position, its depth and the equality of the two energy terms for \(Z=1\) to \(4\) at two fields. The fitted power of \(Z\) is 1.5000 for the real induced charge and 1.0000 when the induced charge is frozen at its unit-charge pattern. At 1 V/nm the lowering is 1.200 eV for \(Z=1\) and 3.394 eV for \(Z=2\). With rough barium and tungsten inputs, electron capture is uphill for the singly charged ion but downhill by about 3.4 eV for the doubly charged ion at its top. The output also sizes the starting-level shifts, tip curvature and tunnelling; short-range chemical forces and the longer-range dispersion attraction to the metal are not included.

## Numerical verification

```python
"""
Result under test: an ion of fixed charge Z at distance x from a flat ideal
metal, in an outward uniform field F, has (Hartree atomic units)
    U(x) = -Z**2/(4 x) - Z F x,
    top at x0 = sqrt(Z/F)/2, lowering of the top = Z**1.5 * sqrt(F).
The tests start from the surface charge induced on the metal.
The worked example uses nm, eV and V/nm; k = e^2/(4 pi eps0) in eV nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk


def surface_charge(r, source, x):
    """Charge density induced on the metal by a charge 'source' at height x."""
    return -source * x / (2 * np.pi * (r * r + x * x) ** 1.5)


def induced_potential(rho, depth, source, x):
    """Potential of the induced charge at a point inside the metal."""
    def ring(r):
        s2 = (r + rho) ** 2 + depth ** 2
        m = 4 * r * rho / s2
        return (2 * np.pi * r * surface_charge(r, source, x)
                * 2 * ellipk(m) / (np.pi * np.sqrt(s2)))
    return quad(ring, 0, np.inf, limit=300)[0]


def induced_field(source, x):
    """Outward field of the induced charge at the ion, by Coulomb's law."""
    def ring(t):
        r = x * t
        return (2 * np.pi * r * surface_charge(r, source, x)
                * x / (r * r + x * x) ** 1.5 * x)
    return quad(ring, 0, np.inf)[0]


# The induced charge must cancel the ion's potential inside the metal.
for rho, depth in [(0.0, 0.7), (1.5, 0.5), (4.0, 2.0)]:
    Z, x = 2, 1.3
    bare = Z / np.hypot(rho, x + depth)
    assert abs(induced_potential(rho, depth, Z, x) + bare) < 1e-6

# Force from the electrostatic stress on the total surface charge.
for Z, F, x in [(1, 0.05, 2.0), (3, 0.02, 4.0)]:
    sigma_field = F / (4 * np.pi)

    def excess_stress(r):
        s = surface_charge(r, Z, x)
        return 2 * np.pi * r * 2 * np.pi * (s * s + 2 * s * sigma_field)
    force_on_ion = -quad(excess_stress, 0, np.inf, limit=300)[0]
    assert abs(force_on_ion - (Z * F - Z**2 / (4 * x**2))) < 1e-7


def top_from_surface_charge(Z, F, frozen=False):
    """Top position and lowering; 'frozen' keeps the unit-charge pattern."""
    source = 1 if frozen else Z

    def image_force(x):
        return Z * induced_field(source, x)
    x0 = brentq(lambda x: Z * F + image_force(x), 0.05, 200, xtol=1e-10)
    image_energy = quad(image_force, x0, np.inf)[0]
    return x0, -(image_energy - Z * F * x0), image_energy


charges = np.array([1, 2, 3, 4])
for F in (0.002, 0.01):
    for Z in charges:
        x0, lowering, image_energy = top_from_surface_charge(Z, F)
        assert abs(x0 / (0.5 * np.sqrt(Z / F)) - 1) < 1e-6
        assert abs(lowering / (Z**1.5 * np.sqrt(F)) - 1) < 1e-6
        assert abs(image_energy / (-Z * F * x0) - 1) < 1e-6

F = 0.002
real = np.array([top_from_surface_charge(Z, F)[:2] for Z in charges])
rigid = np.array([top_from_surface_charge(Z, F, True)[:2] for Z in charges])
log_z = np.log(charges)
power_real = np.polyfit(log_z, np.log(real[:, 1]), 1)[0]
power_top = np.polyfit(log_z, np.log(real[:, 0]), 1)[0]
power_rigid = np.polyfit(log_z, np.log(rigid[:, 1]), 1)[0]
assert abs(power_real - 1.5) < 1e-5 and abs(power_top - 0.5) < 1e-5
assert abs(power_rigid - 1.0) < 1e-5
assert np.ptp(rigid[:, 0]) < 1e-5
print(f"Power of Z in lowering, real induced charge: {power_real:.4f}")
print(f"Power of Z in top position, real induced charge: {power_top:.4f}")
print(f"Power of Z in lowering, frozen induced charge: {power_rigid:.4f}")

# Worked example in nm, eV and V/nm.
k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
field = 1.0
temperature = 1000.0


def energy(x, Z, F):
    return -k * Z**2 / (4 * x) - Z * F * x


def find_top(function):
    res = minimize_scalar(lambda x: -function(x), bounds=(0.01, 5),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


print(f"Coulomb constant k = {k:.4f} eV nm")
print(f"Field = {field:.1f} V/nm = {field * 10:.0f} MV/cm")
field_au = field * bohr / hartree
print(f"Field in atomic units = {field_au:.6f}")
tops = {}
for Z in (1, 2):
    x0, height = find_top(lambda x: energy(x, Z, field))
    tops[Z] = (x0, -height)
    assert abs(-height / (Z**1.5 * np.sqrt(field_au) * hartree) - 1) < 1e-6
    print(f"Z={Z}: top position = {x0:.3f} nm")
    print(f"Z={Z}: image energy at top = {-k * Z**2 / (4 * x0):.3f} eV")
    print(f"Z={Z}: field energy at top = {-Z * field * x0:.3f} eV")
    print(f"Z={Z}: lowering = {-height:.3f} eV")
    print(f"Z={Z}: lowering per unit charge = {-height / Z:.3f} eV")
ratio = tops[2][1] / tops[1][1]
print(f"Ratio of lowerings, Z=2 to Z=1: {ratio:.3f}")
at_old_top = -energy(tops[1][0], 2, field)
assert at_old_top > tops[2][1]
print(f"Z=2: depth below zero at the Z=1 top = {at_old_top:.3f} eV")

# Electron capture from the metal; rough barium and tungsten inputs.
ionization = {1: 5.2, 2: 10.0}
work_function = 4.5


def capture_gain(x, Z, F):
    """Energy released when the ion takes one electron from the metal."""
    upper = ionization[Z] - work_function + energy(x, Z, F)
    return upper - energy(x, Z - 1, F)


print(f"Rough tungsten work function = {work_function:.1f} eV")
for Z in (1, 2):
    print(f"Rough barium ionization energy {Z} = {ionization[Z]:.1f} eV")
    gain = capture_gain(tops[Z][0], Z, field)
    print(f"Z={Z}: energy released by capture at top = {gain:.2f} eV")
path = np.linspace(0.05, 5, 2000)
assert np.all(capture_gain(path, 1, field) < 0)
assert capture_gain(tops[2][0], 2, field) > 0


def gain_at_top(F):
    return capture_gain(find_top(lambda x: energy(x, 2, F))[0], 2, F)


stable_field = brentq(gain_at_top, 1, 50)
stable_top = find_top(lambda x: energy(x, 2, stable_field))[0]
print(f"Field for zero capture energy at the Z=2 top = {stable_field:.1f} V/nm")
print(f"Z=2 top position at that field = {stable_top:.2f} nm")

# Other neglected effects, for the singly charged ion.
site_offset = 0.1
print(f"Rough starting-site offset = {site_offset:.1f} nm")
print(f"Z=1: energy shift from offset = {field * site_offset:.2f} eV")
polarizability = 0.04
polar_energy = polarizability * field**2 / (2 * k)
print(f"Rough barium atom polarizability = {polarizability:.2f} nm^3")
print(f"Polarization energy of starting atom, free-atom value = {polar_energy:.3f} eV")


def sphere_energy(x, radius):
    """Unit ion outside a sphere at fixed potential, surface field 'field'."""
    image = -k * radius / (2 * x * (2 * radius + x))
    return image - field * radius * x / (radius + x)


flat_limit = -find_top(lambda x: sphere_energy(x, 1e6))[1]
assert abs(flat_limit - tops[1][1]) < 1e-5
tip_radius = 50.0
curved = -find_top(lambda x: sphere_energy(x, tip_radius))[1]
print(f"Tip radius = {tip_radius:.0f} nm")
print(f"Z=1: change of lowering by curvature = {curved - tops[1][1]:.4f} eV")

step = 1e-3
x0 = tops[1][0]
curvature = (energy(x0 + step, 1, field) - 2 * energy(x0, 1, field)
             + energy(x0 - step, 1, field)) / step**2
assert abs(curvature / (-k / (2 * x0**3)) - 1) < 1e-4
mass = 137 * const.atomic_mass
omega = np.sqrt(-curvature * const.e * 1e18 / mass)
crossover = const.hbar * omega / (2 * np.pi * const.k)
assert crossover < 0.05 * temperature
print(f"Barium mass used = {mass / const.atomic_mass:.0f} u")
print(f"Z=1: tunnelling crossover temperature = {crossover:.1f} K")
print(f"Temperature of use = {temperature:.0f} K")
print("OK")
```

Running it gives:

```
Power of Z in lowering, real induced charge: 1.5000
Power of Z in top position, real induced charge: 0.5000
Power of Z in lowering, frozen induced charge: 1.0000
Coulomb constant k = 1.4400 eV nm
Field = 1.0 V/nm = 10 MV/cm
Field in atomic units = 0.001945
Z=1: top position = 0.600 nm
Z=1: image energy at top = -0.600 eV
Z=1: field energy at top = -0.600 eV
Z=1: lowering = 1.200 eV
Z=1: lowering per unit charge = 1.200 eV
Z=2: top position = 0.849 nm
Z=2: image energy at top = -1.697 eV
Z=2: field energy at top = -1.697 eV
Z=2: lowering = 3.394 eV
Z=2: lowering per unit charge = 1.697 eV
Ratio of lowerings, Z=2 to Z=1: 2.828
Z=2: depth below zero at the Z=1 top = 3.600 eV
Rough tungsten work function = 4.5 eV
Rough barium ionization energy 1 = 5.2 eV
Z=1: energy released by capture at top = -0.50 eV
Rough barium ionization energy 2 = 10.0 eV
Z=2: energy released by capture at top = 3.38 eV
Field for zero capture energy at the Z=2 top = 6.7 V/nm
Z=2 top position at that field = 0.33 nm
Rough starting-site offset = 0.1 nm
Z=1: energy shift from offset = 0.10 eV
Rough barium atom polarizability = 0.04 nm^3
Polarization energy of starting atom, free-atom value = 0.014 eV
Tip radius = 50 nm
Z=1: change of lowering by curvature = -0.0108 eV
Barium mass used = 137 u
Z=1: tunnelling crossover temperature = 1.9 K
Temperature of use = 1000 K
OK
```
